# Circular dichroism from an oriented film and the question of chirality: a numerical check

```python
# RESULT UNDER TEST
# A homogeneous achiral film whose linear dichroism (LD) and linear
# birefringence (LB) have different in-plane axes shows, at normal incidence,
#     CD = A_L - A_R = (1/2) a b sin 2(alpha - beta)   (leading order),
# and this signal reverses when the film is turned over; the true CD that
# comes from chirality (kappa, no magnetization) does not.
#   a, alpha : LD (Naperian absorbance difference), axis of stronger absorption
#   b, beta  : LB (phase difference in radians), slow axis
#   kappa    : chirality parameter, D = eps E + i kappa H, B = H - i kappa E
# Time factor exp(-i omega t); left circular light along +z is (1, i)/sqrt 2.
# Hartree atomic units; the film is a model with round parameters.
import numpy as np
from scipy import constants
from scipy.linalg import expm, sqrtm

C_LIGHT = 1.0 / constants.fine_structure
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
MDEG = 1000.0 * np.degrees(1.0) / 4.0     # ellipticity per Naperian CD

LEFT = np.array([1, 1j]) / np.sqrt(2)
RIGHT = np.array([1, -1j]) / np.sqrt(2)
TURN = np.array([[0.0, -1.0], [1.0, 0.0]])     # z cross (in-plane vector)
ONE = np.eye(2)

EPS_B = 2.25
W1, W2 = 0.10, 0.13
S1, S2 = 1.0e-4, 1.0e-3
GAMMA = 0.005
TH1, TH2 = np.radians(30.0), 0.0
THICK = 2000.0
OMEGA = 0.10
KAPPA = 5.0e-4 * (1 + 1j)


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def permittivity(omega, scale=1.0, th1=TH1, th2=TH2, g1=GAMMA, g2=GAMMA):
    eps = EPS_B * np.eye(2, dtype=complex)
    for w, s, th, g in ((W1, S1, th1, g1), (W2, S2, th2, g2)):
        u = np.array([np.cos(th), np.sin(th)])
        eps += scale * s * np.outer(u, u) / (w**2 - omega**2 - 1j * g * omega)
    return eps


def generator(eps, kappa):
    """Maxwell at normal incidence: d(E,H)/dz = i (omega/c) G (E,H)."""
    return np.block([[1j * kappa * TURN, -TURN],
                     [TURN @ eps, 1j * kappa * TURN]])


def one_way(eps, omega, d, kappa=0.0):
    """Field matrix for forward waves only (no interfaces)."""
    n, vec = np.linalg.eig(generator(eps, kappa))
    fwd = n.real > 0
    assert fwd.sum() == 2
    e = vec[:2, fwd]
    phase = np.exp(1j * omega / C_LIGHT * d * n[fwd])
    return e @ np.diag(phase) @ np.linalg.inv(e)


def slab(eps, omega, d, kappa=0.0, from_back=False):
    """Transmission and reflection matrices of a slab in vacuum."""
    t4 = expm(1j * omega / C_LIGHT * d * generator(eps, kappa))
    f = np.vstack([ONE, TURN])
    b = np.vstack([ONE, -TURN])
    if from_back:
        x = np.linalg.solve(np.hstack([t4 @ b, -f]), b)
    else:
        x = np.linalg.solve(np.hstack([f, -t4 @ b]), t4 @ f)
    return x[:2], x[2:]


def power(j, e):
    return float(np.sum(np.abs(j @ e) ** 2))


def cd(j, left=LEFT, right=RIGHT):
    return -np.log(power(j, left) / power(j, right))


def flipped(eps):
    """Film after a half turn about the x axis (kappa is unchanged)."""
    m = np.diag([1.0, -1.0])
    return m @ eps @ m


k = OMEGA / C_LIGHT
eps = permittivity(OMEGA)
J = one_way(eps, OMEGA, THICK)
cd_film = cd(J)
cd_flip = cd(one_way(flipped(eps), OMEGA, THICK))

# LD and LB vectors from the matrix square root of the permittivity
N = sqrtm(eps)
m = np.array([(N[0, 0] - N[1, 1]) / 2, N[0, 1]])
v = 1j * k * THICK * m
a_vec, b_vec = -4 * v.real, 2 * v.imag
a, b = np.linalg.norm(a_vec), np.linalg.norm(b_vec)
alpha = 0.5 * np.arctan2(a_vec[1], a_vec[0])
beta = 0.5 * np.arctan2(b_vec[1], b_vec[0])
sin2 = np.sin(2 * (alpha - beta))
cd_lead = 0.5 * a * b * sin2

# closed form for any thickness against propagated Maxwell fields
def closed_form(v):
    av, bv = -4 * v.real, 2 * v.imag
    w = np.sqrt(complex(np.sum(v * v)))
    ch, sh = np.cosh(w), np.sinh(w) / w
    num = abs(sh)**2 * (av[0] * bv[1] - av[1] * bv[0]) / 4
    return -2 * np.arctanh(num / (abs(ch)**2
                                  + abs(sh)**2 * np.sum(np.abs(v)**2)))

for factor in (0.3, 1.0, 10.0, 40.0):
    direct = cd(one_way(eps, OMEGA, factor * THICK))
    assert abs(direct - closed_form(factor * v)) < 1e-9
assert abs(cd_lead / cd_film - 1) < 0.02
assert abs(cd_film + cd_flip) < 1e-11 and abs(cd_film) > 1e-3

# thickness law, rotation about the beam, coaxial axes
cd_half = cd(one_way(eps, OMEGA, THICK / 2))
assert abs(cd_half / cd_film - 0.25) < 0.005
for deg in (17.0, 45.0, 90.0):
    r = rotation(np.radians(deg))
    assert abs(cd(one_way(r @ eps @ r.T, OMEGA, THICK)) - cd_film) < 1e-11
for th in (TH2, TH2 + np.pi / 2):
    coax = permittivity(OMEGA, th1=th)
    assert abs(cd(one_way(coax, OMEGA, THICK))) < 1e-11

# the difference sits in the handedness-changing transmission
def channel(j, out, inc):
    return abs(np.vdot(out, j @ inc)) ** 2

ll, rr = channel(J, LEFT, LEFT), channel(J, RIGHT, RIGHT)
l_to_r, r_to_l = channel(J, RIGHT, LEFT), channel(J, LEFT, RIGHT)
assert abs(ll - rr) < 1e-12 and abs(l_to_r - r_to_l) > 1e-4

# slab in vacuum with all reflections; light from either side
t_f, r_f = slab(eps, OMEGA, THICK)
t_b, _ = slab(eps, OMEGA, THICK, from_back=True)
cd_slab = cd(t_f)
cd_slab_back = cd(t_b, left=RIGHT, right=LEFT)   # travel along -z
assert abs(cd_slab + cd_slab_back) < 1e-11 and abs(cd_slab) > 1e-4
abs_l = 1 - power(t_f, LEFT) - power(r_f, LEFT)
abs_r = 1 - power(t_f, RIGHT) - power(r_f, RIGHT)
assert abs(abs_l - abs_r) > 1e-5

# turning a chiral film equals lighting the unmoved film from behind
t_turn, _ = slab(flipped(eps), OMEGA, THICK, KAPPA)
t_back, _ = slab(eps, OMEGA, THICK, KAPPA, from_back=True)
assert abs(cd(t_turn) - cd(t_back, left=RIGHT, right=LEFT)) < 1e-11

# true CD: isotropic chiral film, then the oriented chiral film
a3 = 4 * k * THICK * KAPPA.imag
iso = EPS_B * np.eye(2, dtype=complex)
assert abs(cd(one_way(iso, OMEGA, THICK, KAPPA)) - a3) < 1e-10

def two_faces(scale):
    e = permittivity(OMEGA, scale)
    return (cd(one_way(e, OMEGA, THICK, scale * KAPPA)),
            cd(one_way(flipped(e), OMEGA, THICK, scale * KAPPA)))

face1, face2 = two_faces(1.0)
half_sum, half_diff = (face1 + face2) / 2, (face1 - face2) / 2
assert abs(half_sum / a3 - 1) < 0.05
assert abs(half_diff / cd_film - 1) < 0.05
rest = [sum(two_faces(s)) / 2 - s * a3 for s in (1 / 16, 1 / 32)]
assert abs(rest[0] / rest[1] / 8 - 1) < 0.05     # third-order remainder
J_ch = one_way(eps, OMEGA, THICK, KAPPA)
cd_co = -np.log(channel(J_ch, LEFT, LEFT) / channel(J_ch, RIGHT, RIGHT))
assert abs(cd_co / a3 - 1) < 0.02

# two-oscillator spectrum: weak-film formula, single sign, sign change
def oscillator_cd(omega, scale=1.0):
    d1 = W1**2 - omega**2 - 1j * GAMMA * omega
    d2 = W2**2 - omega**2 - 1j * GAMMA * omega
    pre = (omega / C_LIGHT * THICK / (2 * np.sqrt(EPS_B)))**2
    return (pre * scale**2 * S1 * S2 * GAMMA * omega * (W2**2 - W1**2)
            * np.sin(2 * (TH1 - TH2)) / (abs(d1)**2 * abs(d2)**2))

for w in (0.08, 0.10, 0.115, 0.13, 0.15):
    weak = cd(one_way(permittivity(w, 0.01), w, THICK))
    assert abs(weak / oscillator_cd(w, 0.01) - 1) < 0.01
grid = np.linspace(0.05, 0.20, 301)
spectrum = np.array([cd(one_way(permittivity(w), w, THICK)) for w in grid])
assert np.all(spectrum > 0)
G2 = 0.003
w_zero = np.sqrt((GAMMA * W2**2 - G2 * W1**2) / (GAMMA - G2))
sides = [cd(one_way(permittivity(w, g2=G2), w, THICK))
         for w in (0.95 * w_zero, 1.05 * w_zero)]
assert sides[0] * sides[1] < 0 and min(np.abs(sides)) > 1e-10

# two separate layers with the same LD and LB: flipping does not reverse
def layer(angle, phase, absorb):
    x = 1j * phase - absorb / 2
    r = rotation(angle)
    return r @ np.diag([np.exp(x / 2), np.exp(-x / 2)]) @ r.T

cd_stack = cd(layer(alpha, 0, a) @ layer(beta, b, 0))
cd_stack_flip = cd(layer(-beta, b, 0) @ layer(-alpha, 0, a))
stack_law = 2 * np.arctanh(np.tanh(a / 2) * np.sin(b) * sin2)
assert abs(cd_stack - stack_law) < 1e-12
assert abs(cd_stack_flip) < 1e-12 and abs(cd_stack) > 1e-3

# gyration pseudotensor averaged over symmetry groups with improper elements
def symmetrize(g, gens):
    group = [np.eye(3)]
    for el in group:                      # the list grows until closed
        for gen in gens:
            new = gen @ el
            if not any(np.allclose(new, old) for old in group):
                group.append(new)
    avg = sum(np.linalg.det(r) * r @ g @ r.T for r in group) / len(group)
    return avg, len(group)

trial = np.array([[1.0, 0.3, 0.2], [0.3, -0.4, 0.5], [0.2, 0.5, 0.7]])
g_plane, _ = symmetrize(trial, [np.diag([1.0, 1.0, -1.0])])
s4 = np.array([[0.0, -1, 0], [1, 0, 0], [0, 0, -1]])
g_d2d, order = symmetrize(trial, [s4, np.diag([1.0, -1.0, -1.0])])
assert order == 8 and abs(g_plane[2, 2]) < 1e-12
assert abs(g_d2d[0, 0]) > 0.1 and abs(np.trace(g_d2d)) < 1e-12
assert abs(g_d2d[0, 0] + g_d2d[1, 1]) < 1e-12

print("INPUTS (model film)")
print(f"thickness = {THICK:.0f} bohr = {THICK * BOHR_NM:.1f} nm")
print(f"background permittivity = {EPS_B}")
print(f"resonances = {W1:.2f}, {W2:.2f} hartree; width = {GAMMA} hartree")
print(f"strengths S1, S2 = {S1:.1e}, {S2:.1e} hartree^2")
print(f"directions = {np.degrees(TH1):.0f}, {np.degrees(TH2):.0f} degrees")
print(f"photon energy = {OMEGA:.2f} hartree = {OMEGA*HARTREE_EV:.3f} eV")
print(f"k d = {k * THICK:.4f} rad")
print("ACHIRAL FILM, ONE-WAY PROPAGATION (CD in Naperian absorbance)")
for i, name in ((0, "xx"), (1, "yy")):
    print(f"eps_{name} = {eps[i, i]:.5f}")
print(f"eps_xy = {eps[0, 1]:.5f}")
print(f"LD a = {a:.5f}, axis alpha = {np.degrees(alpha):.2f} degrees")
print(f"LB b = {b:.5f} rad, axis beta = {np.degrees(beta):.2f} degrees")
print(f"sin 2(alpha-beta) = {sin2:.5f}")
print(f"CD, leading formula = {cd_lead:.4e}")
print(f"CD, Maxwell fields = {cd_film:.4e} = {cd_film * MDEG:.1f} mdeg")
print(f"CD, film turned over = {cd_flip:.4e} = {cd_flip * MDEG:.1f} mdeg")
print(f"CD, half thickness = {cd_half:.4e}")
print(f"CD(half thickness)/CD(full) = {cd_half / cd_film:.4f}")
print(f"transmitted L->L = {ll:.6f}, R->R = {rr:.6f}")
print(f"transmitted L->R = {l_to_r:.4e}, R->L = {r_to_l:.4e}")
print("SAME FILM AS A SLAB IN VACUUM, ALL REFLECTIONS")
print(f"CD front = {cd_slab:.4e}, CD back = {cd_slab_back:.4e}")
print(f"absorbed fraction: L = {abs_l:.6f}, R = {abs_r:.6f}")
print("CHIRAL FILM, ONE-WAY PROPAGATION")
print(f"kappa = {KAPPA:.1e}; true CD a3 = {a3:.4e}")
print(f"CD face 1 = {face1:.4e}, CD face 2 = {face2:.4e}")
print(f"half sum = {half_sum:.4e}, half difference = {half_diff:.4e}")
print(f"CD from L->L and R->R alone = {cd_co:.4e}")
print("SPECTRUM OF THE ACHIRAL FILM")
for w in (0.08, 0.10, 0.115, 0.13, 0.15):
    val = cd(one_way(permittivity(w), w, THICK))
    print(f"omega = {w:.3f} hartree: CD = {val:.3e}, "
          f"oscillator formula = {oscillator_cd(w):.3e}")
print(f"smallest CD on 0.05-0.20 hartree = {spectrum.min():.2e}")
print(f"second width {G2} hartree: sign change at {w_zero:.4f} hartree")
print("SEPARATE LAYERS WITH THE SAME a, b AND AXES, NO REFLECTIONS")
print(f"CD retarder first = {cd_stack:.4e}")
print(f"CD stack turned over = {abs(cd_stack_flip):.1e} (rounding level)")
print("GYRATION TENSOR, ACHIRAL CLASS -42m (trial tensor, arb. units)")
print("Gxx, Gyy, Gzz = " + ", ".join(f"{x + 0.0:.3f}"
                                    for x in np.diag(g_d2d)))
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (model film)
thickness = 2000 bohr = 105.8 nm
background permittivity = 2.25
resonances = 0.10, 0.13 hartree; width = 0.005 hartree
strengths S1, S2 = 1.0e-04, 1.0e-03 hartree^2
directions = 30, 0 degrees
photon energy = 0.10 hartree = 2.721 eV
k d = 1.4595 rad
ACHIRAL FILM, ONE-WAY PROPAGATION (CD in Naperian absorbance)
eps_xx = 2.39417+0.16045j
eps_yy = 2.25000+0.05000j
eps_xy = 0.00000+0.08660j
LD a = 0.19493, axis alpha = 29.12 degrees
LB b = 0.07019 rad, axis beta = 0.76 degrees
sin 2(alpha-beta) = 0.83604
CD, leading formula = 5.7194e-03
CD, Maxwell fields = 5.6945e-03 = 81.6 mdeg
CD, film turned over = -5.6945e-03 = -81.6 mdeg
CD, half thickness = 1.4283e-03
CD(half thickness)/CD(full) = 0.2508
transmitted L->L = 0.905965, R->R = 0.905965
transmitted L->R = 6.7603e-04, R->L = 5.8537e-03
SAME FILM AS A SLAB IN VACUUM, ALL REFLECTIONS
CD front = 4.6712e-03, CD back = -4.6712e-03
absorbed fraction: L = 0.083596, R = 0.079393
CHIRAL FILM, ONE-WAY PROPAGATION
kappa = 5.0e-04+5.0e-04j; true CD a3 = 2.9189e-03
CD face 1 = 8.6085e-03, CD face 2 = -2.7806e-03
half sum = 2.9140e-03, half difference = 5.6945e-03
CD from L->L and R->R alone = 2.9197e-03
SPECTRUM OF THE ACHIRAL FILM
omega = 0.080 hartree: CD = 2.433e-05, oscillator formula = 2.499e-05
omega = 0.100 hartree: CD = 5.695e-03, oscillator formula = 5.910e-03
omega = 0.115 hartree: CD = 6.875e-04, oscillator formula = 7.243e-04
omega = 0.130 hartree: CD = 5.218e-03, oscillator formula = 7.655e-03
omega = 0.150 hartree: CD = 4.964e-05, oscillator formula = 4.768e-05
smallest CD on 0.05-0.20 hartree = 7.43e-07
second width 0.003 hartree: sign change at 0.1651 hartree
SEPARATE LAYERS WITH THE SAME a, b AND AXES, NO REFLECTIONS
CD retarder first = 1.1394e-02
CD stack turned over = 4.4e-16 (rounding level)
GYRATION TENSOR, ACHIRAL CLASS -42m (trial tensor, arb. units)
Gxx, Gyy, Gzz = 0.700, -0.700, 0.000
ALL CHECKS PASSED
```
